# A boron marker does not determine the interstitial diffusivity separately: a numerical check

```python
"""
Boron marker in silicon: what its broadening says about interstitials.

Result under test: after all excess interstitials are lost,
    variance growth = 2 DB [ t + Q G(xm, xs) / P ],   P = D * Ceq,
so at fixed sink lengths Ls and Lb the interstitial diffusivity D and
equilibrium concentration Ceq enter only as their product P.
At intermediate times the storage counts.

Symbols: S = C_I/Ceq supersaturation, u = S - 1, DB equilibrium boron
diffusivity, Q released interstitial dose, xs source depth, xm marker
depth, Ls surface recombination length, Lb bulk sink length, beta ratio
of trapped to free interstitials in equilibrium, G Green function of
-u'' + u/Lb^2 with u'(0) = u(0)/Ls. Internal units: nm and s.
Material parameters are round, rough values for silicon near 800 C,
except the trap release rate: it is idealized, faster than
diffusion-limited capture by atomic-size traps at 1e17 cm^-3 allows.
"""
import numpy as np
import scipy.sparse as sp
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp
from scipy.linalg import expm

# Conversion factors from cm-based units to nm-based units
CM2_S, PER_CM3, PER_CM2, PER_CM_S = 1e14, 1e-21, 1e-14, 1e-7

temperature = 1073.15                    # K
kT = k_boltzmann * temperature / e_charge  # eV
DB = 4e-17 * CM2_S
P = 600.0 * PER_CM_S
Q = 5e12 * PER_CM2
xs, xm, sigma0 = 80.0, 300.0, 10.0
Ls, Lb = 20.0, 1000.0
tau_release = 100.0
trap_rate = 100.0                        # release rate from a trap, 1/s
D_slow, D_fast = 1e-10 * CM2_S, 1e-7 * CM2_S
Ceq_slow, Ceq_fast = P / D_slow, P / D_fast
beta_trap = Ceq_slow / Ceq_fast - 1.0
times = np.array([10.0, 30.0, 100.0, 3000.0])


def green(x, s, sink=Lb):
    r = (Ls - sink) / (Ls + sink)
    return 0.5 * sink * (np.exp(-np.abs(x - s) / sink)
                         + r * np.exp(-(x + s) / sink))


# Grid: uniform where boron lives, stretched towards the bulk
h = 5.0
steps = [h] * 120
while sum(steps) < 7000.0:
    steps.append(min(steps[-1] * 1.08, 60.0))
steps = np.array(steps)
x = np.concatenate(([0.0], np.cumsum(steps)))
n, nb = len(x), 121
vol = np.zeros(n)
vol[:-1] += steps / 2
vol[1:] += steps / 2
i_source, i_marker = int(round(xs / h)), int(round(xm / h))

diagonal = np.zeros(n)
diagonal[:-1] -= 1 / steps
diagonal[1:] -= 1 / steps
diagonal[0] -= 1 / Ls
transport = sp.diags(1 / vol) @ sp.diags(
    [1 / steps, diagonal, 1 / steps], [-1, 0, 1])
transport = (transport - sp.identity(n) / Lb**2).tocsr()

boron_diag = -2 * np.ones(nb)
boron_diag[[0, -1]] = -1
boron_lap = sp.diags([np.ones(nb - 1), boron_diag, np.ones(nb - 1)],
                     [-1, 0, 1], format="csr") / h**2
xb = x[:nb]
boron0 = np.exp(-(xb - xm)**2 / (2 * sigma0**2))
boron0 /= boron0.sum()


def moments(b):
    mean = (b @ xb) / b.sum()
    return mean, (b @ (xb - mean)**2) / b.sum()


var0 = moments(boron0)[1]


def simulate(D, Ceq, beta=0.0, tau=tau_release):
    """Integrate free interstitials, traps and boron together."""
    eye = sp.identity(n)
    linear = sp.bmat([
        [D * transport - beta * trap_rate * eye, beta * trap_rate * eye],
        [trap_rate * eye, -trap_rate * eye]], format="csr")
    source_strength = Q / (vol[i_source] * Ceq * tau)

    def rhs(t, y):
        w, b = y[:2 * n], y[2 * n:]
        dw = linear @ w
        dw[i_source] += source_strength * np.exp(-t / tau)
        return np.concatenate((dw, DB * (boron_lap @ ((1 + w[:nb]) * b))))

    def jac(t, y):
        b, u = y[2 * n:], y[:nb]
        left = sp.hstack([sp.diags(b), sp.csr_matrix((nb, 2 * n - nb))])
        return sp.bmat([[linear, None],
                        [DB * (boron_lap @ left),
                         DB * (boron_lap @ sp.diags(1 + u))]], format="csc")

    y0 = np.concatenate((np.zeros(2 * n), boron0))
    atol = np.concatenate((np.full(2 * n, 1e-5), np.full(nb, 1e-11)))
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="BDF", jac=jac,
                    t_eval=times, rtol=1e-6, atol=atol)
    assert sol.success
    mom = np.array([moments(b) for b in sol.y[2 * n:].T])
    assert np.max(np.abs(mom[:, 0] - xm)) < 0.02   # mean is conserved
    growth = mom[:, 1] - var0
    return {"growth": growth, "excess": growth - 2 * DB * times,
            "u": sol.y[:n], "trapped": sol.y[n:2 * n]}


A = simulate(D_slow, Ceq_slow)
B = simulate(D_fast, Ceq_fast)
C = simulate(D_fast, Ceq_fast, beta=beta_trap)
quick = simulate(D_slow, Ceq_slow, tau=20.0)
doubled = simulate(2 * D_fast, Ceq_fast)

# Final broadening: simulation against the Green-function result
G_marker = green(xm, xs)
excess_theory = 2 * DB * Q * G_marker / P
for run in (A, B, C, quick):
    assert abs(run["excess"][-1] / excess_theory - 1) < 3e-3
# Changing D alone changes the product and hence the marker
assert abs(doubled["excess"][-1] / (excess_theory / 2) - 1) < 3e-3
# Without bulk sinks the Green function tends to source depth plus Ls
assert abs(green(xm, xs, 1e7) / (xs + Ls) - 1) < 1e-3

# Equal product is not enough at early times; equal storage is
assert A["excess"][0] < 0.7 * B["excess"][0]
trap_mismatch = np.max(np.abs(C["excess"] / A["excess"] - 1))
assert trap_mismatch < 0.01

# The early delay equals the inventory still stored
inventory_error = 0.0
for run, Ceq, beta in ((A, Ceq_slow, 0), (B, Ceq_fast, 0),
                       (C, Ceq_fast, beta_trap)):
    for j in range(3):
        released = Q * (1 - np.exp(-times[j] / tau_release))
        stored = Ceq * (run["u"][:, j] + beta * run["trapped"][:, j])
        U = (released * G_marker - np.sum(vol * green(xm, x) * stored)) / P
        error = abs(run["excess"][j] / (2 * DB * U) - 1)
        inventory_error = max(inventory_error, error)
assert inventory_error < 0.015   # finite marker width and grid

# Explicit substitutional/pair exchange at constant supersaturation
D_pair, path = 1e-10 * CM2_S, 3.0
dissociation = D_pair / path**2
K_slow, K_fast = DB / (D_pair * Ceq_slow), DB / (D_pair * Ceq_fast)
S_test, t_test = 600.0, 100.0


def decay_ratio(wave, K, Ceq):
    """Fourier decay of a two-state marker over its local-equilibrium value."""
    capture = dissociation * K * Ceq * S_test
    M = np.array([[-capture, dissociation],
                  [capture, -dissociation - D_pair * wave**2]])
    amplitude = (expm(M * t_test) @ np.array([1.0, 0.0])).sum()
    return -np.log(amplitude) / (DB * S_test * t_test * wave**2)


sigma_final = np.sqrt(var0 + A["growth"][-1])
wave = 1 / sigma_final
ratio_width = decay_ratio(wave, K_slow, Ceq_slow)
assert abs(decay_ratio(1e-3, K_slow, Ceq_slow) - 1) < 2e-3
assert abs(ratio_width * (1 + (path * wave)**2) - 1) < 2e-3

# Sizes of neglected effects
peak_boron, n_i, trap_density = 1e17, 2e18, 1e17       # cm^-3
silicon_sites = 5e22                                 # cm^-3
events = A["growth"][-1] / (2 * path**2)
kurtosis = 24 * events * path**4 / sigma_final**4
boron_carry = DB * peak_boron * PER_CM3 / P
hole_ratio = (peak_boron / (2 * n_i)
              + np.sqrt(1 + (peak_boron / (2 * n_i))**2))
u_source_bound = Q / (tau_release * P) * green(xs, xs)
occupancy = (beta_trap * Ceq_fast / PER_CM3
             * (1 + u_source_bound) / trap_density)
marker_dose = peak_boron * PER_CM3 * np.sqrt(2 * np.pi) * sigma0
u_marker_bound = Q / (tau_release * P) * G_marker
pair_share = marker_dose * DB * (1 + u_marker_bound) / D_pair / Q
activation_difference, temperature_error = 1.4, 5.0    # eV, K
thermal_shift = np.expm1(activation_difference * temperature_error
                         / (kT * temperature))
assert max(boron_carry, pair_share, occupancy) < 0.1

print(f"Temperature: {temperature:.2f} K; kT: {kT:.5f} eV")
print(f"Boron diffusivity DB*: {DB/CM2_S:.2e} cm2/s = {DB:.2e} nm2/s")
print(f"Product P: {P/PER_CM_S:.1f} cm^-1 s^-1 = {P:.2e} nm^-1 s^-1")
print(f"Interstitial dose Q: {Q/PER_CM2:.2e} cm^-2 = {Q:.3f} nm^-2")
print(f"Source depth, marker depth: {xs:.0f}, {xm:.0f} nm")
print(f"Surface length, bulk sink length: {Ls:.0f}, {Lb:.0f} nm")
print(f"Release time, initial marker sigma: {tau_release:.0f} s, "
      f"{np.sqrt(var0):.2f} nm")
for name, D, Ceq, beta in (("A", D_slow, Ceq_slow, 0),
                           ("B", D_fast, Ceq_fast, 0),
                           ("C", D_fast, Ceq_fast, beta_trap)):
    print(f"Model {name}: D_I {D/CM2_S:.1e} cm2/s, C_I* "
          f"{Ceq/PER_CM3:.1e} cm^-3, beta {beta:.0f}")
print(f"Effective diffusivity D_I/(1+beta), model C: "
      f"{D_fast/(1+beta_trap)/CM2_S:.2e} cm2/s")
print(f"Trap release rate: {trap_rate:.0f} s^-1")
print(f"Green function at marker: {G_marker:.3f} nm")
print(f"Same without bulk sinks: {xs+Ls:.1f} nm")
print(f"Integrated excess supersaturation: {Q*G_marker/P:.4e} s")
print(f"Final excess variance, formula: {excess_theory:.2f} nm2")
print("Excess variance growth in nm2, simulated, models A, B, C:")
for j, t in enumerate(times):
    print(f"  t = {t:.0f} s: {A['excess'][j]:.2f}, "
          f"{B['excess'][j]:.2f}, {C['excess'][j]:.2f}")
print("At marker centre, t = 100 s: S, C_I (cm^-3), D_I C_I (cm^-1 s^-1)")
for name, run, D, Ceq in (("A", A, D_slow, Ceq_slow),
                          ("B", B, D_fast, Ceq_fast),
                          ("C", C, D_fast, Ceq_fast)):
    S = 1 + run["u"][i_marker, 2]
    print(f"  {name}: {S:.1f}, {S*Ceq/PER_CM3:.3e}, "
          f"{S*D*Ceq/PER_CM_S:.3e}")
print(f"Equilibrium variance growth in {times[-1]:.0f} s: "
      f"{2*DB*times[-1]:.2f} nm2")
print("Final marker sigma, A, B, C: " + ", ".join(
    f"{np.sqrt(var0+r['growth'][-1]):.3f}" for r in (A, B, C)) + " nm")
print("P recovered from final marker, A, B, C: " + ", ".join(
    f"{2*DB*Q*G_marker/r['excess'][-1]/PER_CM_S:.2f}"
    for r in (A, B, C)) + " cm^-1 s^-1")
print(f"Final excess, A with 20 s release: {quick['excess'][-1]:.2f} nm2")
print(f"Final excess, B with D_I doubled: {doubled['excess'][-1]:.2f} nm2")
print(f"Largest A-C relative difference: {100*trap_mismatch:.3f} %")
print(f"Largest inventory-identity error: {100*inventory_error:.3f} %")
print(f"Pair diffusivity, path length: {D_pair/CM2_S:.1e} cm2/s, "
      f"{path:.1f} nm")
print(f"Pair constant K, A and B: {K_slow/1e21:.2e}, "
      f"{K_fast/1e21:.2e} cm3")
print(f"kT ln(K N_Si), A and B: "
      f"{kT*np.log(K_slow/1e21*silicon_sites):.3f}, "
      f"{kT*np.log(K_fast/1e21*silicon_sites):.3f} eV "
      f"(N_Si {silicon_sites:.0e} cm^-3)")
print(f"Two-state decay / local equilibrium at k=1/sigma: {ratio_width:.4f}")
print(f"Migration events per boron: {events:.1f}; "
      f"excess kurtosis: {kurtosis:.3f}")
print(f"Peak boron, n_i, trap density: {peak_boron:.0e}, {n_i:.0e}, "
      f"{trap_density:.0e} cm^-3")
print(f"Coefficient ratio DB* C_B / P at peak boron: {100*boron_carry:.2f} %")
print(f"Upper bound, dose stored in pairs: {100*pair_share:.5f} %")
print(f"Fermi-level factor p/n_i at peak: {hole_ratio:.4f}")
print(f"Upper bound, trap occupancy in C: {100*occupancy:.2f} %")
print(f"Equilibrium share of final growth: "
      f"{100*2*DB*times[-1]/A['growth'][-1]:.2f} %")
print(f"Excess change for {temperature_error:.0f} K error, "
      f"{activation_difference:.1f} eV difference: {100*thermal_shift:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 1073.15 K; kT: 0.09248 eV
Boron diffusivity DB*: 4.00e-17 cm2/s = 4.00e-03 nm2/s
Product P: 600.0 cm^-1 s^-1 = 6.00e-05 nm^-1 s^-1
Interstitial dose Q: 5.00e+12 cm^-2 = 0.050 nm^-2
Source depth, marker depth: 80, 300 nm
Surface length, bulk sink length: 20, 1000 nm
Release time, initial marker sigma: 100 s, 10.00 nm
Model A: D_I 1.0e-10 cm2/s, C_I* 6.0e+12 cm^-3, beta 0
Model B: D_I 1.0e-07 cm2/s, C_I* 6.0e+09 cm^-3, beta 0
Model C: D_I 1.0e-07 cm2/s, C_I* 6.0e+09 cm^-3, beta 999
Effective diffusivity D_I/(1+beta), model C: 1.00e-10 cm2/s
Trap release rate: 100 s^-1
Green function at marker: 72.738 nm
Same without bulk sinks: 100.0 nm
Integrated excess supersaturation: 6.0615e+04 s
Final excess variance, formula: 484.92 nm2
Excess variance growth in nm2, simulated, models A, B, C:
  t = 10 s: 17.71, 46.08, 17.72
  t = 30 s: 83.35, 125.63, 83.35
  t = 100 s: 273.04, 306.53, 273.04
  t = 3000 s: 484.94, 484.99, 484.94
At marker centre, t = 100 s: S, C_I (cm^-3), D_I C_I (cm^-1 s^-1)
  A: 252.7, 1.516e+15, 1.516e+05
  B: 224.0, 1.344e+12, 1.344e+05
  C: 252.7, 1.516e+12, 1.516e+05
Equilibrium variance growth in 3000 s: 24.00 nm2
Final marker sigma, A, B, C: 24.677, 24.678, 24.677 nm
P recovered from final marker, A, B, C: 599.98, 599.91, 599.98 cm^-1 s^-1
Final excess, A with 20 s release: 484.82 nm2
Final excess, B with D_I doubled: 242.48 nm2
Largest A-C relative difference: 0.067 %
Largest inventory-identity error: 0.090 %
Pair diffusivity, path length: 1.0e-10 cm2/s, 3.0 nm
Pair constant K, A and B: 6.67e-20, 6.67e-17 cm3
kT ln(K N_Si), A and B: 0.750, 1.389 eV (N_Si 5e+22 cm^-3)
Two-state decay / local equilibrium at k=1/sigma: 0.9852
Migration events per boron: 28.3; excess kurtosis: 0.148
Peak boron, n_i, trap density: 1e+17, 2e+18, 1e+17 cm^-3
Coefficient ratio DB* C_B / P at peak boron: 0.67 %
Upper bound, dose stored in pairs: 0.00122 %
Fermi-level factor p/n_i at peak: 1.0253
Upper bound, trap occupancy in C: 4.53 %
Equilibrium share of final growth: 4.72 %
Excess change for 5 K error, 1.4 eV difference: 7.31 %
ALL CHECKS PASSED
```
